# Electron Sharing in the Hubbard Dimer: Exact and Restricted Hartree-Fock

## Question

A two-electron bond is modelled by two equivalent, orthonormal site orbitals A and B, with Hamiltonian

$$H=-t\sum_{\sigma}\left(a_\sigma^\dagger b_\sigma+b_\sigma^\dagger a_\sigma\right)+U_0\left(n_{A\uparrow}n_{A\downarrow}+n_{B\uparrow}n_{B\downarrow}\right)+V N_AN_B ,\qquad t>0 .$$

Here $n_{A\sigma}=a_\sigma^\dagger a_\sigma$, $N_A=n_{A\uparrow}+n_{A\downarrow}$, and likewise for B. There are two electrons in all (half filling). The delocalization index measures how strongly the charges of the two sites fluctuate against each other:

$$\delta=-2\,\mathrm{cov}(N_A,N_B)=-2\left(\langle N_AN_B\rangle-\langle N_A\rangle\langle N_B\rangle\right).$$

Write $U=U_0-V$ and take $U\ge 0$ unless told otherwise.

**(a)** Express $\delta$ through the probability $w$ of finding both electrons on the same site, and show that $V$ enters only through $U$.

**(b)** Find the exact ground state and $\delta(U)$.

**(c)** Find $\delta$ in restricted Hartree-Fock (RHF), and the range of $U$ over which it is constant.

**(d)** Which correlations cause the difference between (b) and (c)?

**(e)** Find the behaviour of the exact $\delta$ for small and large $U$, and the $U$ at which it has halved.

**(f)** For a single determinant, $\delta$ can be computed from the one-particle density matrix. What does that expression give when the exact density matrix is inserted?

**(g)** Evaluate the results for a Te–Te $p\sigma$ bond with the rough values $t=2$ eV, $U_0=7$ eV, $V=4$ eV, and judge the neglected effects.

## Model answers

### (a) Index and ionic weight

Since $N_B=2-N_A$, and a constant has no covariance,

$$\mathrm{cov}(N_A,N_B)=-\mathrm{var}(N_A),\qquad \delta=2\,\mathrm{var}(N_A).$$

In a state that respects the equivalence of the sites, $\langle N_A\rangle=1$. The deviation $N_A-1$ is zero in covalent configurations (one electron on each site) and $\pm1$ in ionic ones (both on one site). Its mean square is therefore the total ionic probability, and

$$\delta=2w .$$

Covalent configurations have interaction energy $V$, ionic ones $U_0=V+U$. The interaction is thus the constant $V$ plus an energy $U$ for ionic configurations. The constant changes no state, so only $U$ matters. Energies below are measured from $V$.

### (b) Exact ground state

Writing spin-up operators first, the states with one electron of each spin are

$$|AB\rangle=a_\uparrow^\dagger b_\downarrow^\dagger|0\rangle,\quad |BA\rangle=b_\uparrow^\dagger a_\downarrow^\dagger|0\rangle,\quad |AA\rangle=a_\uparrow^\dagger a_\downarrow^\dagger|0\rangle,\quad |BB\rangle=b_\uparrow^\dagger b_\downarrow^\dagger|0\rangle .$$

A hopping term replaces one creation operator by another in the same position, because the pair $a_\sigma^\dagger b_\sigma$ commutes with the operators of the other spin. Every hop therefore has amplitude $-t$, without further signs:

$$H|AB\rangle=H|BA\rangle=-t\left(|AA\rangle+|BB\rangle\right),$$
$$H|AA\rangle=U|AA\rangle-t\left(|AB\rangle+|BA\rangle\right),$$

and similarly for $|BB\rangle$. In the differences the hopping cancels: $(|AB\rangle-|BA\rangle)/\sqrt2$ is a triplet component at energy 0, and $(|AA\rangle-|BB\rangle)/\sqrt2$ lies at $U$. The other two triplet components, with parallel spins, also lie at 0, since the Pauli principle blocks their hopping.

The sums

$$|\mathrm{cov}\rangle=\frac{|AB\rangle+|BA\rangle}{\sqrt2},\qquad |\mathrm{ion}\rangle=\frac{|AA\rangle+|BB\rangle}{\sqrt2}$$

are coupled by $-2t$, because $H|\mathrm{cov}\rangle=-(2t/\sqrt2)(|AA\rangle+|BB\rangle)=-2t|\mathrm{ion}\rangle$. Their matrix and its eigenvalue equation are

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad \varepsilon(\varepsilon-U)=4t^2 .$$

The lower root is

$$\varepsilon=\frac{U-R}{2},\qquad R=\sqrt{U^2+16t^2}.$$

As $R>|U|$, it lies below both 0 and $U$ and is the ground state. Let its components be $(c,d)$. The first row gives $-2td=\varepsilon c$, hence $c^2=4t^2d^2/\varepsilon^2$. With $c^2+d^2=1$ and $4t^2=\varepsilon^2-\varepsilon U$,

$$w=d^2=\frac{\varepsilon^2}{\varepsilon^2+4t^2}=\frac{\varepsilon}{2\varepsilon-U}=\frac{(U-R)/2}{-R}=\frac12\left(1-\frac UR\right).$$

Therefore

$$\boxed{\delta=1-\frac{U}{\sqrt{U^2+16t^2}}}$$

The slope follows from $dR/dU=U/R$:

$$\frac{d\delta}{dU}=-\frac1R+\frac{U^2}{R^3}=-\frac{16t^2}{R^3}<0 .$$

Repulsion removes ionic configurations, and the charge fluctuations that define sharing go with them.

### (c) Restricted Hartree-Fock

Both electrons occupy one orbital with amplitudes $\cos\varphi$ on A and $e^{i\chi}\sin\varphi$ on B, $0\le\varphi\le\pi/2$. Put $s=\sin2\varphi$. Each electron has hopping energy $-2t\cos\varphi\sin\varphi\cos\chi=-ts\cos\chi$. The electrons are independent, so the ionic probability is

$$\cos^4\varphi+\sin^4\varphi=1-2\cos^2\varphi\sin^2\varphi=1-\frac{s^2}{2}.$$

The energy is lowest at $\chi=0$, where

$$E(s)=-2ts+U\left(1-\frac{s^2}{2}\right),\qquad \frac{dE}{ds}=-2t-Us .$$

Now $\langle N_A\rangle$ need not be 1, so $\delta$ is taken from the variance. Two independent electrons, each on A with probability $\cos^2\varphi$, give

$$\mathrm{var}(N_A)=2\cos^2\varphi\sin^2\varphi=\frac{s^2}{2},\qquad \delta_{\rm RHF}=s^2 .$$

For $U>-2t$ the derivative is negative throughout $0\le s\le1$. The minimum is at $s=1$, the bonding orbital with equal weights, and $\delta_{\rm RHF}=1$. Repulsion cannot change this orbital, and a doubly occupied orbital with equal weights is half ionic.

The constancy fails for strong attraction. When $U<-2t$ the minimum moves to $s=2t/|U|$, the charge becomes uneven, and $\delta_{\rm RHF}=4t^2/U^2$. At $U=-3t$ this is 0.444, whereas the exact formula, which holds for either sign of $U$, gives $1+3/5=1.6$.

### (d) Origin of the decrease

Split the covariance by spin. There is one electron of each spin, found on either site with probability 1/2. An electron cannot be on both sites, so

$$\mathrm{cov}(n_{A\sigma},n_{B\sigma})=0-\frac14=-\frac14 .$$

The two spins contribute $-2\times2\times(-\tfrac14)=1$ to $\delta$, at every $U$.

For opposite spins, the covalent probability $1-w$ is divided equally between $|AB\rangle$ and $|BA\rangle$:

$$\mathrm{cov}(n_{A\uparrow},n_{B\downarrow})=\frac{1-w}{2}-\frac14=\frac14-\frac w2 .$$

The two such terms contribute $-2\times2\times(\tfrac14-\tfrac w2)=-(1-2w)=-U/R$. The whole decrease is thus opposite-spin correlation: when one electron is on A, the other is more likely to be on B. RHF has $w=1/2$, which makes this part zero, while its same-spin part is exact here.

### (e) Limits

For $U\ll4t$, $R\approx4t$ to leading order, so

$$\delta\approx1-\frac{U}{4t}.$$

The departure from RHF is linear in $U$. For $U\gg4t$,

$$\frac UR=\left(1+\frac{16t^2}{U^2}\right)^{-1/2}\approx1-\frac{8t^2}{U^2},\qquad \delta\approx\frac{8t^2}{U^2}.$$

Each site then almost always holds exactly one electron, and the remaining fluctuation comes from virtual hops. The index is one half when $U/R=1/2$, that is $4U^2=U^2+16t^2$, or $U=4t/\sqrt3\approx2.31\,t$.

### (f) The density-matrix expression

In the determinant of (c) with $\chi=0$, $\gamma_\sigma=\langle a_\sigma^\dagger b_\sigma\rangle=\cos\varphi\sin\varphi$. The same-spin covariance is $-\cos^2\varphi\sin^2\varphi=-\gamma_\sigma^2$, and the opposite-spin one vanishes. Hence $\delta=2\sum_\sigma\gamma_\sigma^2$ for the determinant. Call this expression $W$ when the exact $\gamma_\sigma$ is used.

The exact $\gamma_\sigma$ follows from the derivative of the energy with respect to $t$. The hopping operator contains two terms for each of two spins, all with the same real expectation value, so

$$\frac{d\varepsilon}{dt}=-4\gamma_\sigma,\qquad \frac{d\varepsilon}{dt}=-\frac12\,\frac{16t}{R}=-\frac{8t}{R}\quad\Rightarrow\quad\gamma_\sigma=\frac{2t}{R}.$$

Then, using $U/R=1-\delta$,

$$W=4\gamma_\sigma^2=\frac{16t^2}{R^2}=1-\frac{U^2}{R^2}=\delta(2-\delta).$$

For $U>0$, $W$ exceeds $\delta$. It falls quadratically at small $U$, and at large $U$ it tends to $2\delta$. Even the exact one-particle density matrix does not give the charge fluctuations through this formula, because both spin parts are wrong: the same-spin part comes out as $1-U^2/R^2$ instead of 1, and the opposite-spin part $-U/R$ is missing. The two errors cancel only in part, leaving $W-\delta=(U/R)(1-U/R)$.

| $U/t$ | exact $\delta$ | RHF $\delta$ | $W$ |
|---|---|---|---|
| 0 | 1.000 | 1.000 | 1.000 |
| 1 | 0.757 | 1.000 | 0.941 |
| 2 | 0.553 | 1.000 | 0.800 |
| 4 | 0.293 | 1.000 | 0.500 |
| 8 | 0.106 | 1.000 | 0.200 |

### (g) A Te–Te bond

Here $U=7-4=3$ eV and $R=\sqrt{9+64}=8.54$ eV, so

$$\delta=1-\frac{3}{8.54}=0.65,\qquad w=0.32 .$$

If $2\delta$ is called the number of electrons shared, the exact value is 1.30 and the RHF value 2. RHF overestimates the index by 0.35, which is 54% of the exact value. The RHF energy is $-2t+U/2=-2.50$ eV against the exact $-2.77$ eV, both measured from $V$. The missing correlation energy of 0.27 eV is about 10% of the exact 2.77 eV by which hopping lowers the energy below the covalent level $V$, against the 54% error in $\delta$.

Homopolar Te–Te bonds occur in the chains of elemental tellurium and as "wrong" bonds in amorphous telluride memory materials. The parameters are rough magnitudes for such a bond, not fitted values. The neglected effects and uncertainties have the sizes below. The other parameters are held fixed, except in the last item, which uses a simplified repulsion:

- **Intersite repulsion.** Changing $V$ to 3 or 5 eV moves $\delta$ to 0.55 or 0.76.
- **Unequal sites.** A level difference of 2 eV, a rough stand-in for a heteropolar bond such as Ge–Te, gives an exact $\delta$ of 0.66 and an RHF value of 0.92. The RHF value of one therefore requires equal sites as well as $U\ge-2t$.
- **Temperature.** The triplet lies 2.77 eV above the ground state, while $k_BT=0.078$ eV at 900 K, roughly where telluride memory materials melt. Its population is of order $10^{-15}$.
- **Neighbouring bonds.** In crystalline tellurides a $p$ orbital can bond on both sides. A half-filled six-site ring with alternating hoppings $t$ and $t'$, on-site repulsion of 3 eV and no intersite repulsion gives 0.57 for the $t$ bond at $t'=1$ eV and 0.33 for every bond at $t'=2$ eV. The corresponding values at $U=0$ are 0.83 and 0.44. These values depend on the ring size by up to 0.03: a ten-site ring gives 0.59, 0.31, 0.86 and 0.42, and the infinite chain with equal hoppings gives $4/\pi^2=0.41$ at $U=0$.

In this ring, coupling to neighbours roughly halves the index of the isolated bond when all hoppings are equal. On-site repulsion still lowers the index there, but by 0.11 instead of 0.35. These numbers are not a prediction for a crystal. In the six-site ring, unlike in the two-site model, a repulsion $V$ between neighbours does not combine with $U_0$ into a single parameter. Strong repulsion between neighbouring sites favours alternating charges: with $U_0=7$ eV and $V=4$ eV on every bond of the equal-hopping ring, the index rises to 0.70, above its value of 0.44 without repulsion, instead of falling. This rise belongs to a repulsion cut off at nearest neighbours. With a longer-range tail of 2.6 and 2.3 eV to second and third neighbours, the index is 0.39, below the value without repulsion. The rise also shrinks when one charge pattern is favoured: alternating site levels of $\pm0.5$ eV bring the nearest-neighbour result down to 0.43.

The model also omits orbital overlap, spin-orbit coupling and the other valence electrons, and it counts electrons in site orbitals, not in regions of real space. Its values should not be equated with indices computed for a real solid. Further values are in the numerical output below.

## Numbers as computed

```
EXAMPLE: rough Te-Te p-sigma bond
hopping t = 2.00 eV
on-site U0 = 7.00 eV, intersite V = 4.00 eV
effective U = 3.00 eV, U/t = 1.500
R = 8.5440 eV, U/R = 0.3511
ionic weight w = 0.3244
exact index delta = 0.6489
RHF index = 1.0000
electrons shared 2*delta: exact 1.2978, RHF 2.0000
same-spin part = 1.0000, opposite-spin part = -0.3511
density-matrix index W = 0.8767
slope d(delta)/dU = -0.1026 per eV
energy minus V: exact -2.7720 eV, RHF -2.5000 eV
correlation energy = -0.2720 eV
half value delta = 0.5 at U/t = 2.3094, U = 4.619 eV
RHF index at U/t = -3 (uneven charge) = 0.4444
TABLE: U/t, exact delta, RHF delta, W (no units)
  0.0  1.0000  1.0000  1.0000
  0.5  0.8760  1.0000  0.9846
  1.0  0.7575  1.0000  0.9412
  1.5  0.6489  1.0000  0.8767
  2.0  0.5528  1.0000  0.8000
  4.0  0.2929  1.0000  0.5000
  8.0  0.1056  1.0000  0.2000
 16.0  0.0299  1.0000  0.0588
NEGLECTED EFFECTS
V = 3.0 eV: exact delta = 0.5528
V = 5.0 eV: exact delta = 0.7575
level difference 2.0 eV: exact 0.6627, RHF 0.9221
singlet-triplet gap = 2.7720 eV, kT at 900 K = 0.0776 eV
triplet population at 900 K = 9.0e-16
six-site ring, on-site U only; t' = hopping of the other bonds
t' = 0.0 eV, U = 3.0 eV: t bond 0.6489, t' bond -0.0000
t' = 0.0 eV, U = 0 eV: t bond 1.0000, t' bond -0.0000
t' = 1.0 eV, U = 3.0 eV: t bond 0.5747, t' bond 0.0712
t' = 1.0 eV, U = 0 eV: t bond 0.8293, t' bond 0.1111
t' = 2.0 eV, U = 3.0 eV: t bond 0.3347, t' bond 0.3347
t' = 2.0 eV, U = 0 eV: t bond 0.4444, t' bond 0.4444
```
